\section*{Offset-free model-predictive run-to-run control: the rank condition}

Let a run-to-run controller have a stable observer and a stable nominal feedback, and let its loop settle at a feasible target with no constraint active. It then removes a constant thickness error if its model contains constant disturbance states that can be estimated from the metrology and that equal the measured outputs in number. This text expresses the requirement on the disturbance states as a rank condition, proves the statement, and applies it to an LPCVD furnace with one tube-coating state and three boat-position thicknesses.

\section*{1. Model and conventions}

Run $k$ uses the recipe vector $u_k\in\mathbb R^m$ and yields the measured outputs $y_k\in\mathbb R^p$. The equipment state before the run is $x_k\in\mathbb R^n$. All three are deviations from nominal values. The controller uses the model
\begin{equation}
\begin{aligned}
x_{k+1}&=Ax_k+Bu_k+B_d d_k,\\
d_{k+1}&=d_k,\\
y_k&=Cx_k+Du_k+C_d d_k ,
\end{aligned}
\label{model}
\end{equation}
with a constant disturbance $d_k\in\mathbb R^{n_d}$. The matrix $D$ appears because the recipe of a run acts on the film of that same run. The recipe $u_k$ is computed before $y_k$ is measured.

Stacking $x$ and $d$ gives the augmented pair
\begin{equation}
A_a=\begin{pmatrix}A&B_d\\0&I\end{pmatrix},\qquad
C_a=\begin{pmatrix}C&C_d\end{pmatrix}.
\label{aug}
\end{equation}
The known input terms $Bu_k$ and $Du_k$ can be subtracted from the data, so $B$ and $D$ play no part in detectability.

By the Hautus test, a pair $(A,C)$ is detectable if and only if
\begin{equation}
\begin{pmatrix}A-\mu I\\C\end{pmatrix}v=0
\quad\Longrightarrow\quad v=0
\qquad\text{for every complex }\mu\text{ with }|\mu|\ge1 .
\label{hautus}
\end{equation}
Detectability is equivalent to the existence of an observer gain $L$ for which all eigenvalues of $A-LC$ lie inside the unit circle. A matrix with that eigenvalue property is called stable below.

\section*{2. The rank condition for detectability}

\textbf{Proposition 1.} The pair $(A_a,C_a)$ is detectable if and only if $(A,C)$ is detectable and
\begin{equation}
S=\begin{pmatrix}A-I&B_d\\C&C_d\end{pmatrix}
\quad\text{has full column rank } n+n_d .
\label{rank}
\end{equation}

\textbf{Proof.} Apply \eqref{hautus} to the augmented pair, with $v=(\xi,\delta)$. The equations to be examined are
\begin{equation}
\begin{aligned}
(A-\mu I)\xi+B_d\delta&=0,\\
(1-\mu)\delta&=0,\\
C\xi+C_d\delta&=0 .
\end{aligned}
\label{three}
\end{equation}

\emph{Case $\mu\neq1$, $|\mu|\ge1$.} The second equation gives $\delta=0$. What remains is $(A-\mu I)\xi=0$ and $C\xi=0$. Hence \eqref{three} has no nonzero solution exactly when the Hautus test of $(A,C)$ is passed at this $\mu$.

\emph{Case $\mu=1$.} The second equation is satisfied by any $\delta$. The other two read $S(\xi,\delta)^{T}=0$. Hence \eqref{three} has no nonzero solution exactly when $S$ has full column rank.

Suppose first that the augmented pair is detectable. The second case gives the rank condition, and the first case gives the Hautus test of $(A,C)$ for $\mu\ne1$. At $\mu=1$ that test also holds, because the first $n$ columns of $S$ are linearly independent. So $(A,C)$ is detectable. Conversely, if $(A,C)$ is detectable and $S$ has full column rank, both cases are passed. $\square$

The matrix $S$ has $n+p$ rows and $n+n_d$ columns, so full column rank requires $n_d\le p$. A detectable model can therefore hold at most as many constant disturbance states as there are measured outputs. From here on $n_d=p$, unless stated otherwise, and $S$ is square.

\section*{3. Observer, target and controller}

\textbf{Observer.} Let $\hat x_k,\hat d_k$ be the estimates available before run $k$, and let
\begin{equation}
e_k=y_k-C\hat x_k-Du_k-C_d\hat d_k
\label{innov}
\end{equation}
be the prediction error of that run. The estimates are updated by
\begin{equation}
\begin{aligned}
\hat x_{k+1}&=A\hat x_k+Bu_k+B_d\hat d_k+L_xe_k,\\
\hat d_{k+1}&=\hat d_k+L_de_k .
\end{aligned}
\label{observer}
\end{equation}
With $L=(L_x;L_d)$, stacked vertically, the gain is chosen so that $A_a-LC_a$ is stable. Proposition 1 states when such a gain exists.

\textbf{Target.} For the desired output $r$, the target $(x_s,u_s)$ is a model equilibrium that meets $r$ under the current disturbance estimate:
\begin{equation}
\begin{pmatrix}A-I&B\\C&D\end{pmatrix}
\begin{pmatrix}x_s\\u_s\end{pmatrix}
=\begin{pmatrix}-B_d\hat d\\ r-C_d\hat d\end{pmatrix}.
\label{target}
\end{equation}
The target is feasible if \eqref{target} has a solution that respects the constraints. Full row rank of the matrix on the left guarantees a solution of the equations for every $r$ and $\hat d$.

\textbf{Controller.} Let $\delta x_0=\hat x_k-x_s$, and let $v_j$ be the planned deviation of the recipe from $u_s$ in the $j$th run of the horizon. The predictions are
\begin{equation}
\delta x_{j+1}=A\,\delta x_j+Bv_j,\qquad
\delta y_j=C\,\delta x_j+Dv_j,\qquad j=0,\dots,N-1 .
\label{pred}
\end{equation}
Repeated substitution makes the stacked output deviations linear in the data, $\delta Y=\Psi\,\delta x_0+\Theta V$, where $V$ stacks the $v_j$. The controller minimises
\begin{equation}
J=\delta Y^{T}Q\,\delta Y+V^{T}RV,\qquad Q=Q^T\ge0,\quad R=R^T>0 .
\label{cost}
\end{equation}
For linear inequality constraints this is a convex quadratic programme. If no constraint is active at its solution, the gradient vanishes there:
\begin{equation}
\tfrac12\nabla_VJ=(\Theta^{T}Q\Theta+R)V+\Theta^{T}Q\Psi\,\delta x_0=0 .
\label{grad}
\end{equation}
The matrix $\Theta^{T}Q\Theta+R$ is positive definite, hence invertible, and
\begin{equation}
V=-(\Theta^{T}Q\Theta+R)^{-1}\Theta^{T}Q\Psi\,\delta x_0 .
\label{V}
\end{equation}
The first block of $V$ is applied. Calling its gain $K$,
\begin{equation}
u_k=u_s+K(\hat x_k-x_s).
\label{law}
\end{equation}
The horizon and the weights are chosen so that $A+BK$ is stable.

\section*{4. Why the prediction error must vanish}

\textbf{Proposition 2.} If $n_d=p$ and $A_a-LC_a$ is stable, then $L_d$ is invertible.

\textbf{Proof.} Write out the matrix with its blocks and factor it:
\begin{equation}
\begin{aligned}
A_a-LC_a-I
&=\begin{pmatrix}A-I-L_xC&B_d-L_xC_d\\-L_dC&-L_dC_d\end{pmatrix}\\
&=\begin{pmatrix}I&-L_x\\0&-L_d\end{pmatrix}S .
\end{aligned}
\label{factor}
\end{equation}
Both factors are square, so
\begin{equation}
\det(A_a-LC_a-I)=(-1)^p\det(L_d)\,\det(S).
\label{det}
\end{equation}
A stable matrix does not have the eigenvalue 1, so the left side is nonzero. Therefore $\det L_d\ne0$. $\square$

Equation \eqref{det} joins the two roles of the disturbance model. The factor $\det S$ is the rank condition, and the factor $\det L_d$ decides whether the disturbance estimate can come to rest while a prediction error persists.

\section*{5. The offset-free theorem}

\textbf{Theorem.} Let $n_d=p$, let $(A,C)$ be detectable and let $S$ have full column rank. Choose $L$ and $K$ so that $A_a-LC_a$ and $A+BK$ are stable. Suppose that the loop around the real equipment settles, meaning that $y_k,u_k,\hat x_k,\hat d_k$ and the target converge, that the limiting target is feasible, and that no constraint is active in the controller's programme at the limit. Then $y_k\to r$.

\textbf{Proof.} Denote limits by the same letters without the run index.

\emph{Step 1.} The second line of \eqref{observer} becomes $\hat d=\hat d+L_de$, so $L_de=0$. Proposition 2 gives $e=0$.

\emph{Step 2.} With $e=0$, the first line of \eqref{observer} and definition \eqref{innov} become
\begin{equation}
(A-I)\hat x+Bu=-B_d\hat d,\qquad
y=C\hat x+Du+C_d\hat d .
\label{rest}
\end{equation}

\emph{Step 3.} Subtract the first row of \eqref{target} from the first relation in \eqref{rest} and insert \eqref{law}:
\begin{equation}
\begin{aligned}
0&=(A-I)(\hat x-x_s)+B(u-u_s)\\
&=(A+BK-I)(\hat x-x_s).
\end{aligned}
\label{step3}
\end{equation}
Since $A+BK$ is stable, $A+BK-I$ is invertible. Thus $\hat x=x_s$, and \eqref{law} gives $u=u_s$.

\emph{Step 4.} Insert these limits into the second relation in \eqref{rest} and use the second row of \eqref{target}:
\begin{equation}
y=Cx_s+Du_s+C_d\hat d=r .
\label{result}
\end{equation}
$\square$

The proof never uses the equations of the real equipment. Its gains may differ from those in \eqref{model}, provided that the loop settles. The estimate $\hat d$ then absorbs the mismatch as well as the physical disturbance.

\section*{6. Choosing disturbances for the furnace}

Consider a model LPCVD furnace in which a partial etch-back follows each run. Let $x$ be the deviation of the tube coating before a run, and let the share $a$ of this deviation survive to the next run. The outputs are the thickness deviations at the top, centre and bottom of the boat. Thus $n=1$, $p=3$, $A=a$ and $C=(c_1,c_2,c_3)^T$.

\textbf{Three output disturbances.} With $B_d=0$ and $C_d=I$, the matrix $S$ is block triangular and
\begin{equation}
\det S=\det\begin{pmatrix}a-1&0\\C&I\end{pmatrix}=a-1 .
\label{outputmodel}
\end{equation}
For $0<a<1$ the pair $(A,C)$ is detectable, since $A$ is stable, and the rank condition holds. For $a=1$, where no coating deviation is removed, it fails. The vector $(\xi,\delta)=(1,-C)$ shows why: it remains constant from run to run and contributes $C-C=0$ to the outputs. A constant coating error and three constant film errors then cancel in the data.

\textbf{One coating and two output disturbances.} Let the first disturbance add to the coating, and let the other two add to the centre and bottom thicknesses. Then
\begin{equation}
\det S=\det\begin{pmatrix}
a-1&1&0&0\\
c_1&0&0&0\\
c_2&0&1&0\\
c_3&0&0&1\end{pmatrix}=-c_1 .
\label{coatingmodel}
\end{equation}
If $c_1\ne0$, this model is detectable for $0<a\le1$: at $a=1$ the nonzero $C$ makes $(A,C)$ detectable too. The placement of the disturbances matters as well as their number.

For $0<a<1$ and three output disturbances, choose $L_x=0$ and $L_d=\lambda I$. Then
\begin{equation}
A_a-LC_a=\begin{pmatrix}a&0\\-\lambda C&(1-\lambda)I\end{pmatrix},
\label{ewma}
\end{equation}
whose eigenvalues are $a$ and, three times, $1-\lambda$. The observer is stable for $0<\lambda<2$. For $0<\lambda\le1$ its disturbance update is the exponentially weighted average
\begin{equation}
\hat d_{k+1}=(1-\lambda)\hat d_k+\lambda(y_k-C\hat x_k-Du_k).
\end{equation}

\section*{7. Numerical illustration}

All parameters of this furnace are assumed. Coating and film thickness are expressed in nm, and the recipe inputs are three zone-temperature trims in K. The controller's model has $a=0.8$ and
\begin{equation}
\begin{aligned}
B&=\begin{pmatrix}0.8&0.9&0.8\end{pmatrix},\\
C&=\begin{pmatrix}-0.04\\-0.05\\-0.07\end{pmatrix},\qquad
D=\begin{pmatrix}
2.0&0.5&0.1\\
0.5&2.0&0.5\\
0.1&0.5&2.0\end{pmatrix}.
\end{aligned}
\end{equation}
Three output disturbances are used, so $\det S=-0.20$ and the rank condition holds. The observer weight is $\lambda=0.4$.

The horizon is $N=2$, with $Q=I$ and $R=\rho I$, where $\rho=0.1$ in units of nm$^2$/K$^2$. From \eqref{pred},
\begin{equation}
\Psi=\begin{pmatrix}C\\Ca\end{pmatrix},\qquad
\Theta=\begin{pmatrix}D&0\\CB&D\end{pmatrix}.
\end{equation}
Equation \eqref{V} gives $K=(0.0147,\,0.0137,\,0.0301)^T$ K/nm and $A+BK=0.848$, which is stable. No limits are placed on the trims, so no constraint can become active.

For this model the target equations have the solution
\begin{equation}
u_s=G^{-1}(r-\hat d),\qquad
x_s=\frac{Bu_s}{1-a},\qquad
G=D+\frac{CB}{1-a}.
\end{equation}

The simulated equipment differs from the controller's model. Its coating share is $a'=0.75$, its coating input row is $B'=1.1\,B$, and its coating effect is $C'=0.8\,C$. The three columns of $D$ are multiplied by 1.2, 1.1 and 0.9 to give $D'$. In addition, a constant $w_x=1.5$ nm enters the coating per run, and constants $w_y=(3,\,-2,\,4)^T$ nm enter the films:
\begin{equation}
x_{k+1}=a'x_k+B'u_k+w_x,\qquad
y_k=C'x_k+D'u_k+w_y .
\end{equation}
The requested deviation is $r=2$ nm at every position. The coating deviation and all estimates start at zero.

Collect $x_k$, $\hat x_k$ and $\hat d_k$ in a vector $s_k$ with five entries. Substituting the control law and the observer gives $s_{k+1}=Ms_k+g$. The Frobenius norm of $M^{64}$ is below 1. The spectral radius of $M$ to the power 64 cannot exceed this norm, so $M$ is stable and the loop settles at $s=(I-M)^{-1}g$. The thickness errors $y_k-r$ follow from $s_k-s=M^k(s_0-s)$:

\begin{center}
\begin{tabular}{rrrr}
Run $k$ & Top (nm) & Centre (nm) & Bottom (nm)\\
\hline
0 & 3.355 & -1.839 & 3.900\\
4 & 0.203 & -0.182 & 0.606\\
8 & -0.003 & -0.030 & 0.075\\
16 & -0.005 & -0.006 & -0.006
\end{tabular}
\end{center}

The limit is $y=r$ at all three positions, despite the wrong model gains. The settled trims are -0.83, 2.51 and -1.59 K. With $G'=D'+C'B'/(1-a')$, the settled estimate is
\begin{equation}
\hat d=(G'-G)u+w_y+\frac{C'w_x}{1-a'} .
\end{equation}
Its entries are 2.63, -1.72 and 4.12 nm. They contain the gain mismatch, the film disturbance and the coating disturbance together.

For comparison, replace the three disturbances by one common thickness disturbance, with $C_d=\mathbf 1=(1,1,1)^T$, $L_x=0$ and $L_d=(\lambda/3)\mathbf 1^T$. Now $S$ is a $4\times2$ matrix with full column rank, and the observer eigenvalues are $a$ and $1-\lambda$. The augmented model is detectable, but $L_de=0$ now requires just $\mathbf 1^Te=0$.

Because $L_x=0$, Step 3 still gives $\hat x=x_s$ and $u=u_s$, while Step 4 becomes $y-r=e$. This loop also settles, by the same norm test. Its final errors are 1.46, -3.64 and 2.19 nm: their mean is zero, but the individual boat positions remain off target. Three suitably placed disturbance states remove all three errors.